# How a stack of atomic planes comes apart: the size-dependent cohesive law

A crystal slab is pulled apart normal to its atomic planes. It contains $N$ gaps between neighbouring planes. Gap $i$ opens by $\delta_i\ge 0$ beyond its equilibrium width, at an energy cost $\varphi(\delta_i)$ per unit area. The total opening is $\delta=\sum_i\delta_i$, and the relaxed energy per unit area is

$$E_N(\delta)=\min\Big\{\sum_{i=1}^{N}\varphi(\delta_i)\;:\;\delta_i\ge0,\ \sum_i\delta_i=\delta\Big\}.$$

Premises shared by both derivations:

- The energy is a sum over gaps, with the same $\varphi$ for each gap.
- $\varphi$ is continuous and nondecreasing, with $\varphi(0)=0$.
- For small $u$, $\varphi(u)/u^2\to C/2$ with $C>0$.
- For large $u$, $\varphi(u)\to2\gamma$, where $\gamma>0$ is the energy per unit area of one free surface. Separation creates two.

**What is $C$?** Let $M$ be the modulus for uniaxial strain (no lateral strain) and $d$ the plane spacing. A small uniform strain $\delta/(Nd)$ in a slab of thickness $Nd$ stores, per unit area,

$$\tfrac12M\Big(\frac{\delta}{Nd}\Big)^2Nd=\frac{M}{d}\,\frac{\delta^2}{2N}.$$

The gap model gives $N\varphi(\delta/N)\approx C\delta^2/(2N)$, so $C=M/d$.

> **Pause and predict.** Stretching all gaps equally costs about $C\delta^2/(2N)$. Opening one gap widely costs about $2\gamma$. How must $\delta$ grow with $N$ for the two costs to stay comparable?

As $\sqrt N$. Therefore set $\delta=\sqrt N\,x$ and hold $x>0$ fixed. The claim is

$$\boxed{\lim_{N\to\infty}E_N(\sqrt N\,x)=\min\Big(\frac{Cx^2}{2},\,2\gamma\Big)}$$

In terms of $\delta$, the large-$N$ law is $E_N(\delta)\simeq\min\big(C\delta^2/(2N),\,2\gamma\big)$. The potential enters through $C$ and $\gamma$ alone.

## Derivation 1: find the equilibrium states

This route adds a premise about shape. Let $\varphi$ be twice continuously differentiable. Its slope $\varphi'$ rises strictly from zero to one peak at $u_m$, then falls strictly towards zero but stays positive, with $\varphi''<0$ beyond $u_m$.

**Step 1: equal tension.** A minimum exists, because the allowed openings form a closed, bounded set and the energy is continuous. No gap is closed at the minimum: moving a little opening from an open gap to a closed one would lower the energy, since $\varphi'(0)=0$. The openings can therefore be varied both ways, and stationarity under the fixed sum gives

$$\varphi'(\delta_i)=\sigma\quad\text{for every }i.$$

The common value $\sigma$ is the tensile stress.

> **Pause and predict.** Can two gaps both sit on the falling side of $\varphi'$?

**Step 2: at most one wide gap.** Transfer $\varepsilon$ from gap $j$ to gap $i$. The first-order change cancels, and the second-order change is

$$\tfrac{\varepsilon^2}{2}\big[\varphi''(\delta_i)+\varphi''(\delta_j)\big].$$

It is negative if both gaps are on the falling side, so such a state is no minimum. Nor can the gaps sit at the peak for large $N$: all would have to be there, with total opening $Nu_m>\sqrt N\,x$. Two types of state remain:

- **Uniform:** every gap opens by $x/\sqrt N$.
- **Split:** $N-1$ gaps open by a small amount $a$, and one opens by a large amount $b$.

The uniform energy is $N\varphi(x/\sqrt N)\to Cx^2/2$.

**Step 3: solve the split state.** Write $b=t\sqrt N\,x$ with $0<t<1$. Then

$$a=\frac{(1-t)\sqrt N\,x}{N-1}.$$

As $N$ grows, $a\to0$. Hence $\sigma=\varphi'(a)\to0$, and the equal tension $\varphi'(b)=\sigma$ on the falling side forces $b\to\infty$.

Because $\varphi'$ falls beyond its peak, for large $b$

$$\frac b2\,\varphi'(b)\le\varphi(b)-\varphi(b/2)\to0 .$$

So $b\varphi'(b)\to0$. On the other hand, $\varphi'(a)/a\to C$ gives

$$b\,\varphi'(a)=Cx^2\,t(1-t)+o(1),$$

where $o(1)$ denotes a term that vanishes as $N\to\infty$. The two tensions are equal, so $t(1-t)\to0$.

> **Pause and predict.** Either $t\to0$ or $t\to1$. Which energy belongs to each?

The energy of the split state is

$$(N-1)\varphi(a)+\varphi(b)=\frac{Cx^2}{2}(1-t)^2+2\gamma+o(1).$$

For $t\to1$ this tends to $2\gamma$: one gap has taken nearly all the opening. For $t\to0$ it tends to $Cx^2/2+2\gamma$. That lies above the uniform energy, so this state cannot be the minimum for large $N$.

**Step 4: the state near $t=1$ exists.** Use the formulas for $a$ and $b$ at any trial $t$. At $t=1/2$, $b\varphi'(b)\to0$ while $b\varphi'(a)\to Cx^2/4$, so $\varphi'(b)<\varphi'(a)$ for large $N$. At $t=1$, $a=0$ and $\varphi'(b)>0=\varphi'(a)$. By continuity the tensions agree somewhere between, and Step 3 shows that this solution tends to $t=1$.

The minimum is therefore the lower of $Cx^2/2$ and $2\gamma$ in the limit, which proves the claim.

**Step 5: opening and stress at the switch.** The two energies cross at $x_c=2\sqrt{\gamma/C}$. In the uniform state $\sqrt N\,\sigma\to Cx$; in the separated state $\sqrt N\,\sigma\to0$. Thus, to leading order in large $N$,

$$\delta_c=2\sqrt{\frac{\gamma N}{C}},\qquad \sigma_c=2\sqrt{\frac{\gamma C}{N}} .$$

## Derivation 2: trap the minimum between bounds

This route solves no equilibrium equation. It uses the shared premises alone.

> **Pause and predict.** Any allowed set of openings gives an upper bound on the minimum. Which two sets would you try?

**Step 1: upper bounds.** Try equal openings, then put the whole opening into one gap:

$$E_N\le N\varphi(x/\sqrt N)\to\frac{Cx^2}{2},\qquad E_N\le\varphi(\sqrt N\,x)\to2\gamma .$$

In the limit, $E_N$ cannot exceed the smaller value.

**Step 2: sort the gaps.** Choose any $\theta$ with $0<\theta<1$. The premises supply lengths $\eta<L$, independent of $N$, such that

$$\varphi(u)\ge\theta\,\frac{C u^2}{2}\ \ (0\le u\le\eta),\qquad \varphi(u)\ge2\gamma\theta\ \ (u\ge L).$$

Take a minimising set of openings. If one gap has $u\ge L$, then $E_N\ge2\gamma\theta$ and this case is finished.

> **Pause and predict.** Suppose no gap reaches $L$. Could many gaps of intermediate size, $\eta<u<L$, carry the opening cheaply?

**Step 3: intermediate gaps carry too little.** Each one costs at least $\varphi(\eta)>0$. The total energy is at most $2\gamma$, because $E_N\le\varphi(\sqrt N\,x)\le2\gamma$. There are therefore at most $2\gamma/\varphi(\eta)$ such gaps, and their combined opening is at most

$$K=\frac{2\gamma L}{\varphi(\eta)},$$

which does not depend on $N$.

**Step 4: bound the small gaps.** The remaining $n\le N$ gaps have total opening $s\ge\sqrt N\,x-K$, which is positive for large $N$. The identity

$$\sum u_i^2=\frac{s^2}{n}+\sum\Big(u_i-\frac sn\Big)^2$$

shows that $\sum u_i^2\ge s^2/n\ge s^2/N$. Hence

$$E_N\ge\theta\,\frac{C(\sqrt N\,x-K)^2}{2N}\to\theta\,\frac{Cx^2}{2}.$$

**Step 5: close the trap.** In both cases the limiting energy is at least $\theta\min(Cx^2/2,2\gamma)$. Since $\theta$ may be taken as close to 1 as desired, the lower bound meets the upper bound. The claim is proved again.

**Step 6: read the law.** Setting $C\delta_c^2/(2N)=2\gamma$ gives $\delta_c=2\sqrt{\gamma N/C}$. Define the stress of the limiting law as its slope with respect to $\delta$. It is $C\delta/N$ before the switch and zero after it, so its greatest value, approached at $\delta_c$, is $\sigma_c=2\sqrt{\gamma C/N}$. The area under this triangular stress curve is $\sigma_c\delta_c/2=2\gamma$.

## Try it on two potentials

Let $\varphi(u)=2\gamma\,g(u/\ell)$ with $\ell=\sqrt{2\gamma/C}$. Two model shapes that satisfy all premises are

$$g_A(v)=\frac{v^2}{2+v^2},\qquad g_B(v)=1-\frac1{\sqrt{1+v^2}} .$$

With $y=x/\ell$, the limiting energy in units of $2\gamma$ is $\min(y^2/2,1)$.

> **Pause and predict.** What should the uniform state give at $y=1$, and the separated state at $y=2$?

The limits are $1/2$ and $1$. The finite-$N$ energies, in units of $2\gamma$, follow from the equilibrium equations of Derivation 1:

| Shape | $N$ | Uniform, $y=1$ | Separated, $y=2$ |
|---|---:|---:|---:|
| A | 50 | 0.4950 | 0.9901 |
| A | 5000 | 0.5000 | 0.9999 |
| B | 50 | 0.4926 | 0.9288 |
| B | 5000 | 0.4999 | 0.9929 |

For both shapes, the larger stack lies closer to the limits.

## A micron-size cohesive element in copper

Consider a copper wiring-metal model with (100) planes, stretched along [100] without lateral strain. For this direction $M=C_{11}$, and the compiled room-temperature value is 168.3 GPa (Blaschke). The spacing $d=$ 0.18 nm and surface energy $\gamma=$ 1.5 J/m² are assumed model parameters. An element with $N=$ 5000 gaps has thickness $H=Nd=$ 0.900 µm.

> **Pause and predict.** Substitute $C=M/d$ into the critical values. Does $d$ remain once $H$ is fixed?

It cancels:

$$\delta_c=2\sqrt{\frac{\gamma H}{M}},\qquad \sigma_c=2\sqrt{\frac{\gamma M}{H}} .$$

The model element switches at an opening of 5.66 nm, a mean strain of 0.629 percent, and a stress of 1.06 GPa.

> **Pause and predict.** Make the element four times as thick, with the same $M$ and $\gamma$. What changes?

The critical opening doubles and the critical stress halves. Their product stays $4\gamma$, so the separation energy remains $2\gamma$.

## What each route assumes

**Both routes** assume independent, identical gaps, nonnegative openings, a quadratic energy at small opening, a finite plateau $2\gamma$, and full relaxation to the lowest energy. The limit is taken at fixed $\delta/\sqrt N$.

**Derivation 1** also assumes a twice continuously differentiable potential whose slope has a single peak and the stated strict rise and fall. In return, it identifies the equilibrium states and their stress.

**Derivation 2** needs neither a differentiable potential nor a single stress peak. Continuity, monotonic growth and the two end behaviours suffice for the energy law, and the stress is obtained as the slope of that limiting law.